# Entry angles of neutrals and direct transmission into deep holes

A contact hole is being etched into SiO2. It is 100 nm wide and 4000 nm deep, and fluorine atoms enter it from a dilute gas above the wafer. A simulation starts each atom at a random point of the mouth and must give it a direction. The gas is isotropic, and isotropic directions have a uniformly distributed cosine, so it seems natural to draw \(\cos\theta\) uniformly between 0 and 1, where \(\theta\) is the angle from the inward normal. For this hole, that choice loses half of the atoms that should reach the bottom without touching a wall.

## The counter-example

The premise about the gas is true. An element of solid angle is \(d\Omega=\sin\theta\,d\theta\,d\varphi\), and \(\sin\theta\,d\theta=-d(\cos\theta)\). Equal intervals of \(\cos\theta\) therefore hold equal numbers of the atoms present in a volume. The mouth, however, receives the atoms that cross a plane.

Take atoms of one speed \(v\). Those moving along the normal cross during a time \(dt\) if they start within a height \(v\,dt\) of the plane. Those moving at 60° must start within \(v\,dt\cos 60^\circ=v\,dt/2\). The gas holds equally many of both per unit solid angle and volume, but half as many of the second kind cross. Uniform \(\cos\theta\) gives both directions the same weight, so it cannot describe the crossing atoms.

The probability per unit solid angle of a crossing atom is thus proportional to \(\cos\theta\). Over the hemisphere,

\[
\int_0^{2\pi}\!d\varphi\int_0^{\pi/2}\cos\theta\,\sin\theta\,d\theta=2\pi\cdot\tfrac12=\pi ,
\]

so the normalized probability is \(\cos\theta/\pi\). Uniform \(\cos\theta\) spreads the atoms evenly over the solid angle \(2\pi\), with probability \(1/(2\pi)\).

Let the hole have radius \(R\), depth \(L\) and aspect ratio \(A=L/(2R)\), here 40. Seen from any point of the mouth, the bottom fills a solid angle close to \(\pi R^2/L^2\), and \(\cos\theta\) is close to 1 throughout it. Both approximations have relative errors of order \(1/A^2\). The direct transmission, meaning the share of entering atoms that reach the bottom without a wall hit, is then

\[
T_c\simeq\frac1\pi\,\frac{\pi R^2}{L^2}=\frac1{4A^2},\qquad
T_w\simeq\frac1{2\pi}\,\frac{\pi R^2}{L^2}=\frac1{8A^2},
\]

with \(c\) for the correct law and \(w\) for the wrong one. The full calculation below gives \(T_c=1.562\times10^{-4}\) and \(T_w=0.781\times10^{-4}\).

To express this in process terms, take a gas temperature of 400 K and a fluorine partial pressure \(p\) of 5 mTorr. The atoms moving down are half of all atoms. The flux through the mouth is their density \(n/2\) times their mean \(v\cos\theta\). With mean speed \(\bar v\),

\[
\Gamma=n\bar v\int_0^{\pi/2}\tfrac12\sin\theta\cos\theta\,d\theta=\frac{n\bar v}{4}=\frac{p}{\sqrt{2\pi m k_BT}} .
\]

The last form uses \(n=p/(k_BT)\) and \(\bar v=\sqrt{8k_BT/(\pi m)}\). It gives \(\Gamma=2.015\times10^{18}\) cm⁻² s⁻¹. SiO2 of density 2.2 g/cm³ holds \(2.205\times10^{22}\) formula units per cm³, and each needs four fluorine atoms to leave as SiF4. If every directly arriving atom is used, the surface recedes at

\[
\frac{2.015\times10^{18}\times1.562\times10^{-4}}{4\times2.205\times10^{22}}\ \text{cm/s},
\]

which is 2.14 nm/min. The wrong law gives 1.07 nm/min. The flux through the mouth is the same in both cases; the directions alone differ.

## The correct statement

Suppose that the gas above a flat mouth has an isotropic velocity distribution and no drift. Then, for any distribution of speeds:

1. The entering particles have angular density \(p_c(\theta)=2\sin\theta\cos\theta\), so that \(\sin^2\theta\) is uniform on \((0,1)\). The azimuth is uniform.
2. If \(\cos\theta\) is drawn uniformly instead, the direct transmission of a straight round hole is multiplied by a factor \(r=T_w/T_c\) with

\[
\frac12<r<\frac12\sqrt{1+\frac1{A^2}} .
\]

Entry points are uniform over the mouth, and there are no collisions in the hole. The error tends to a factor of one half as \(A\to\infty\). These statements are geometric, contain no physical constants, and read the same in atomic units.

## Proof of the angular law

Let \(g(v)\,dv\) be the share of particles with speed in \(dv\). The density of particles in \(dv\,d\Omega\) is \(n\,g(v)\,dv\,d\Omega/(4\pi)\). Those that cross an area \(S\) in time \(dt\) fill a slanted column of volume \(S\,v\cos\theta\,dt\). Their number is

\[
dN=\frac{nS\,dt}{4\pi}\;\big[v\,g(v)\,dv\big]\;\big[\cos\theta\sin\theta\,d\theta\,d\varphi\big].
\]

Speed and angle stand in separate factors, so the angular law does not depend on \(g\). Normalizing over \(0<\theta<\pi/2\) gives \(p_c=2\sin\theta\cos\theta\). Since this is the derivative of \(\sin^2\theta\), the probability of an angle below \(\theta\) is \(\sin^2\theta\). With \(\xi\) a uniform random number, the sampling rule is

\[
\sin\theta=\sqrt{\xi},\qquad \cos\theta=\sqrt{1-\xi}.
\]

The median angle is 45°. Uniform \(\cos\theta\) puts it at 60°.

The law was tested by filling a slab with four million particles of a Maxwellian gas and moving them for a short time. Of these, 265,926 crossed the plane. The cumulative distribution of their \(\sin^2\theta\) departed from a uniform one by at most 0.0014, which is within statistical scatter. For their \(\cos\theta\) the departure was 0.250. This is the expected value: the probability of a cosine below \(c\) is \(c^2\), and \(c-c^2\) has its maximum 1/4 at \(c=1/2\). Among all downward-moving particles in the volume, \(\cos\theta\) was uniform to within 0.0004. Uniform \(\cos\theta\) is therefore right for particles started throughout a volume, provided crossings are counted over a fixed time too short for any particle to travel the full height of the volume; their motion to the mouth then supplies the factor \(\cos\theta\). If every downward-moving particle is instead followed until it reaches the plane, all of them cross, and \(\cos\theta\) stays uniform.

## Proof of the bounds

Uniform \(\cos\theta\) has the density \(p_w(\theta)=\sin\theta\). Hence

\[
\frac{p_w}{p_c}=\frac{\sin\theta}{2\sin\theta\cos\theta}=\frac1{2\cos\theta}.
\]

Any average over the wrong law equals an average over the correct law with this extra factor. Applied to the direct rays,

\[
r=\frac12\left\langle\frac1{\cos\theta}\right\rangle_{\rm direct},
\]

where the average runs over correctly sampled particles that reach the bottom directly. Such a ray moves sideways by \(L\tan\theta\), which is at most the diameter \(2R\), so \(\tan\theta\le1/A\). Since \(1/\cos\theta=\sqrt{1+\tan^2\theta}\), the average lies between 1 and \(\sqrt{1+1/A^2}\). Neither end is reached, because the rays have a spread of angles. This proves the bounds.

The same ratio shows how to repair a wrong sample: give each particle the weight \(2\cos\theta\), using its entry angle. Two million rays traced at \(A=5\) gave a direct transmission of 0.00494 with uniform \(\cos\theta\) and 0.00982 after weighting. The correct value is 0.00980.

## The transmission at any depth

A ray with sideways displacement \(d=L\tan\theta=2Ru\) reaches the bottom if its entry point, shifted by \(d\), still lies in the disc. The line between the two points then stays inside the cylinder, because a disc is convex. The favourable share \(O(u)\) of the mouth is the overlap of two discs whose centres are \(d\) apart, divided by \(\pi R^2\). The overlap consists of two circular segments of half-angle \(\alpha=\arccos u\), each of area \(R^2(\alpha-\sin\alpha\cos\alpha)\). Thus

\[
O(u)=\frac2\pi\left[\arccos u-u\sqrt{1-u^2}\right].
\]

Its derivative is

\[
O'(u)=\frac2\pi\left[-\frac1{\sqrt{1-u^2}}-\sqrt{1-u^2}+\frac{u^2}{\sqrt{1-u^2}}\right]=-\frac4\pi\sqrt{1-u^2},
\]

since the first and third terms combine to \(-\sqrt{1-u^2}\).

Let \(G(u)\) be the probability that the entry angle is smaller than the one belonging to \(u\). Integration by parts has no boundary terms, because \(G(0)=0\) and \(O(1)=0\):

\[
T=\int_0^1O\,G'\,du=\frac4\pi\int_0^1\sqrt{1-u^2}\;G(u)\,du .
\]

**Correct law.** With \(\tan\theta=u/A\), \(G_c=\sin^2\theta=u^2/(A^2+u^2)=1-A^2/(A^2+u^2)\). The integral needed is found with \(u=\sin\psi\) and \(\cos^2\psi=(1+A^2)-(A^2+\sin^2\psi)\):

\[
J=\int_0^1\frac{\sqrt{1-u^2}}{A^2+u^2}\,du=(1+A^2)\int_0^{\pi/2}\frac{d\psi}{A^2+\sin^2\psi}-\frac\pi2 .
\]

Putting \(q=\tan\psi\) turns the remaining integral into

\[
\int_0^\infty\frac{dq}{A^2+(1+A^2)q^2}=\frac{\pi}{2A\sqrt{1+A^2}} ,
\]

so \(J=\frac\pi2\left(\sqrt{1+A^2}/A-1\right)\). Since \(\int_0^1\sqrt{1-u^2}\,du=\pi/4\),

\[
T_c=1-\frac4\pi A^2J=1+2A^2-2A\sqrt{1+A^2}=\left(\sqrt{1+A^2}-A\right)^2 .
\]

**Wrong law.** Here \(G_w=1-\cos\theta=1-A/\sqrt{A^2+u^2}\). Put \(u=\cos\psi\) and \(m=1/(1+A^2)\), so that \(A^2+u^2=(1-m\sin^2\psi)/m\):

\[
\int_0^1\frac{\sqrt{1-u^2}}{\sqrt{A^2+u^2}}\,du=\sqrt m\int_0^{\pi/2}\frac{\sin^2\psi\,d\psi}{\sqrt{1-m\sin^2\psi}}=\frac{K(m)-E(m)}{\sqrt m}.
\]

The last step writes \(m\sin^2\psi=1-(1-m\sin^2\psi)\). \(K\) and \(E\) are the integrals of \((1-m\sin^2\psi)^{-1/2}\) and \((1-m\sin^2\psi)^{1/2}\) from 0 to \(\pi/2\). Therefore

\[
T_w=1-\frac4\pi A\sqrt{1+A^2}\,\big[K(m)-E(m)\big].
\]

Direct integration over pairs of points on the mouth and the bottom, which does not use \(O(u)\), agreed with both formulas to one part in a million at seven aspect ratios from 0.5 to 40.

**Deep holes.** Writing \(T_c=(\sqrt{1+A^2}+A)^{-2}\) shows that \(T_c\to1/(4A^2)\). For the first correction to \(r\), expand \(1/\cos\theta\simeq1+\frac12\tan^2\theta\). To leading order, direct rays have displacement vectors distributed in proportion to \(O\). The vector between two random points of a disc has the same distribution, because \(O\) is the share of first points for which the displaced point is also in the disc. For two such points,

\[
\langle|\mathbf r_2-\mathbf r_1|^2\rangle=\frac{R^2}2+\frac{R^2}2-2\langle\mathbf r_1\rangle\cdot\langle\mathbf r_2\rangle=R^2 ,
\]

so \(\langle\tan^2\theta\rangle\simeq R^2/L^2=1/(4A^2)\) and

\[
r\simeq\frac12\left(1+\frac1{8A^2}\right).
\]

At \(A=40\) the integrated transmissions give \((2r-1)\,8A^2=0.9997\), against the limit 1.

**Shallow holes.** As \(A\to0\), \(K\) grows only as \(\ln(4/A)\), so \(A(K-E)\to0\). Both transmissions tend to 1, and so does \(r\). The error is already close to a half at modest depth: \(r=0.608\) at \(A=0.5\), 0.545 at \(A=1\) and 0.502 at \(A=5\).

## What happens to the total supply

Atoms that survive a wall hit can still reach the bottom. Let each hit remove an atom with probability \(s\), let survivors leave diffusely (with the cosine law about the wall normal), and let the bottom absorb every arrival. An entering atom then has some chance \(P\) of arriving, fixed by its entry point and direction. The ratio of total supplies is

\[
\frac{\langle P/(2\cos\theta)\rangle_c}{\langle P\rangle_c}\ \ge\ \frac12 .
\]

It equals half the mean of \(1/\cos\theta\) over the successful atoms. Wall re-emission lets atoms with large entry angles succeed, which raises this mean.

To find the supply, cut the wall into rings of width \(h\). Let \(F(x)\) be \(T_c\) for depth \(x\). Diffuse exchange is reciprocal: area times transmitted share is the same in both directions. A disc sends the share \(F(x)-F(x+h)\) to a ring whose near edge is at distance \(x\), so the ring sends the disc

\[
\frac{\pi R^2}{2\pi Rh}\,[F(x)-F(x+h)]=\frac R{2h}\,[F(x)-F(x+h)] .
\]

This gives the share \(b_i\) going from ring \(i\) straight to the bottom. Atoms landing on another ring pass its near plane but not its far plane. For centres a distance \(d\) apart, the difference is

\[
e_{ij}=\frac R{2h}\,[F(d-h)-2F(d)+F(d+h)] .
\]

What does not leave through either edge of its own ring stays there: \(e_{ii}=1-(R/h)[1-F(h)]\). These shares are averages over a ring that emits evenly. If the rings are narrow, an atom's chance of finally reaching the bottom depends little on where within a ring it lands. This chance, called \(q_i\) for ring \(i\), then obeys, to good accuracy,

\[
q_i=(1-s)\Big[b_i+\sum_j e_{ij}q_j\Big].
\]

The total supply is the direct transmission plus the sum of \(q_i\) times the share of first hits on ring \(i\). That share is the difference of the direct transmissions, for the chosen entry law, to the ring's two edges. For the SiO2 hole with 800 rings:

| \(s\) | correct | uniform cos | ratio |
|---|---|---|---|
| 0 | 0.031 | 0.025 | 0.80 |
| 0.01 | 0.00066 | 0.00046 | 0.70 |
| 0.1 | 0.000178 | 0.000093 | 0.52 |
| 1 | 0.000156 | 0.000078 | 0.50 |

Using 400 rings changes the correct supplies by at most 0.4 percent and the ratios by at most 0.003. Traced atoms at \(A=2\), \(s=0.1\) gave 0.2371 for the correct law, against 0.2365 from the rings.

The halving is therefore a statement about direct flux. It carries over to the total supply of this hole when the walls absorb strongly; with walls that lose nothing, the same sampling error costs 20 percent.

## The model beside a real etch

The dimensions, temperature and total pressure are rough values for deep oxide etching. The fluorine partial pressure, a quarter of the total, is an assumption; the removal rates are proportional to it, while the transmissions and their ratios do not depend on it. Of the effects estimated here that the direct rate neglects, wall re-emission can change the supply most, if the walls absorb weakly: at \(s=0.01\) the total supply is 4.2 times the direct one, and at \(s=0\) it is 200 times. The wall loss in a real hole depends on the films that cover it, so these values of \(s\) are a scan, not data. A taper of 0.1° narrows the bottom radius from 50 to 43 nm and multiplies the direct transmission by 0.74, while the sampling ratio stays at 0.500. For a total pressure of 20 mTorr, an assumed collision diameter of 0.4 nm and collision partners as heavy as fluorine atoms, the mean free path is 2.9 mm (heavier partners lengthen it somewhat), and the chance of a gas collision over the depth is about 0.1 percent. An assumed drift of 10 m/s towards the wafer raises the near-normal share of the flux by 1.5 percent; at fixed density the flux through the mouth also rises by 3.0 percent, so the direct supply rises by 4.6 percent. The fully absorbing bottom is also an idealization: without ion bombardment only a small share of fluorine hits on SiO2 reacts. For a bottom that re-emits atoms, the table counts first arrivals only, and repeated returns add to them; with \(s=0\), the correct law and a bottom that re-emits everything diffusely, the bottom is hit as often as atoms enter the mouth. Ions and surface kinetics are left out, so 2.14 nm/min measures the direct fluorine supply and does not predict an etch rate. The numerical output below lists the values used.

## Numbers as computed

```
Gas particles in slab: 4000000; crossing the plane: 265926
Crossers, gap of sin^2 from uniform: 0.00141
Crossers, gap of cos from uniform: 0.2502
Downward volume particles, gap of cos: 0.00043
Median angle, flux law: 45.0 deg
Median angle, uniform cos: 60.0 deg
Direct transmission: A, flux law, uniform cos, ratio
    0.5  3.81966e-01  2.32211e-01  0.607936
    1.0  1.71573e-01  9.35061e-02  0.544993
    2.0  5.57281e-02  2.86517e-02  0.514134
    5.0  9.80486e-03  4.92653e-03  0.502457
   10.0  2.48758e-03  1.24534e-03  0.500622
   20.0  6.24220e-04  3.12207e-04  0.500156
   40.0  1.56201e-04  7.81067e-05  0.500039
(2r-1)*8A^2 at the largest A: 0.99973
Traced rays at A=5, number per law: 2000000
  flux law: 0.009740  (formula 0.009805)
  uniform cos: 0.004935  (formula 0.004927)
  uniform cos with weight 2cos: 0.009823
Wall re-emission check, A=2, s=0.1: rings, traced
  flux: 0.23651  0.23706
  ucos: 0.18265  0.18243
Hole: diameter 100 nm, depth 4000 nm, A = 40
Gas: 400 K, total 20 mTorr, F atoms 5 mTorr
Largest direct angle: 1.432 deg
Share inside it, flux law: 6.2461e-04
Share inside it, uniform cos: 3.1235e-04
Direct transmission, flux law: 1.5620e-04
Direct transmission, uniform cos: 7.8107e-05
F flux at mouth: 2.015e+18 per cm2 per s
SiO2 density: 2.2 g/cm3 = 2.205e+22 units per cm3; F per unit: 4
Direct-supply removal rate, flux law: 2.141 nm/min
Direct-supply removal rate, uniform cos: 1.071 nm/min
Total supply, 800 rings: s, flux law, uniform cos, ratio,
  then shifts from 400 rings: relative supply, ratio
  0.00  3.1267e-02  2.4976e-02  0.7988  1.9e-03  2.5e-03
  0.01  6.6199e-04  4.6196e-04  0.6978  4.0e-03  1.9e-03
  0.10  1.7814e-04  9.3334e-05  0.5239  1.3e-04  1.7e-04
  1.00  1.5620e-04  7.8107e-05  0.5000  0.0e+00  0.0e+00
Collision diameter: 0.4 nm; mean free path: 2.91 mm
Chance of a gas collision over the depth: 1.37e-03
Drift 10 m/s to wafer: direct share times 1.0151
Taper 0.1 deg: bottom radius 43.0 nm
  direct transmission times 0.740, sampling ratio 0.50003
```
